# Why Electrons Run Away from Polar Phonons in a Parabolic Band

**Q:** I heat electrons in a polar semiconductor with a field, and they cool by emitting optical phonons. A faster electron ought to emit more readily. Why should the cooling ever fail?

**A:** Whether a faster electron emits more readily depends on the coupling, so we must calculate it. Take one electron in an isotropic parabolic band, $E=\hbar^2k^2/2m$. Let it scatter from longitudinal optical phonons of fixed energy $\hbar\omega$, whose occupation $N=1/(e^{\hbar\omega/k_BT}-1)$ stays at the lattice temperature $T$. Other scattering, screening and other valleys are left out for now.

The phonon's electric field acts on the electron through the unscreened Fröhlich coupling. In a crystal of volume $V$,

$$|M_q|^2=\frac{e^2\hbar\omega\kappa}{2\varepsilon_0Vq^2}\times\begin{cases}N+1&\text{emission}\\N&\text{absorption}\end{cases},\qquad \kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s},$$

where $\varepsilon_\infty$ and $\varepsilon_s$ are the high-frequency and static relative permittivities. The factor $1/q^2$ favours small momentum transfers.

**Q:** How does that become an emission rate?

**A:** For emission, $\mathbf k'=\mathbf k-\mathbf q$. With $c$ the cosine of the angle between $\mathbf k$ and $\mathbf q$, energy conservation reads

$$\frac{\hbar^2}{2m}(q^2-2kqc)=-\hbar\omega\quad\Rightarrow\quad c=\frac q{2k}+\frac{m\omega}{\hbar kq}.$$

In the golden rule, the sum over $\mathbf q$ is $V/(4\pi^2)\int q^2dq\int dc$. The energy delta function, integrated over $c$, gives $m/(\hbar^2kq)$. Therefore

$$W_e=\frac{2\pi}{\hbar}\,\frac{e^2\hbar\omega\kappa(N+1)}{2\varepsilon_0}\,\frac1{4\pi^2}\int q^2\,\frac1{q^2}\,\frac{m}{\hbar^2kq}\,dq
=\frac{e^2\omega\kappa m}{4\pi\varepsilon_0\hbar^2k}(N+1)\int\frac{dq}{q}.$$

The limits are $k-k'$ and $k+k'$. Put $x=E/\hbar\omega$, so that $k'/k=\sqrt{1-1/x}$. Since $(\sqrt x+\sqrt{x-1})(\sqrt x-\sqrt{x-1})=1$,

$$\int\frac{dq}{q}=\ln\frac{\sqrt x+\sqrt{x-1}}{\sqrt x-\sqrt{x-1}}=2\ln(\sqrt x+\sqrt{x-1})=2\,\mathrm{acosh}\sqrt x .$$

Define the dimensionless coupling

$$\alpha=\frac{\kappa e^2}{4\pi\varepsilon_0\hbar}\sqrt{\frac m{2\hbar\omega}}.$$

Substituting $\hbar k=\sqrt{2m\hbar\omega x}$ turns the prefactor into $\alpha\omega/\sqrt x$. Absorption has $k'/k=\sqrt{1+1/x}$ and limits $k'-k$ and $k'+k$, so the same integral gives $2\,\mathrm{asinh}\sqrt x$. Thus

$$W_e=\frac{2\alpha\omega(N+1)}{\sqrt x}\,\mathrm{acosh}\sqrt x\ \ (x>1),\qquad W_a=\frac{2\alpha\omega N}{\sqrt x}\,\mathrm{asinh}\sqrt x .$$

**Q:** And the net cooling?

**A:** Each emission removes $\hbar\omega$ and each absorption returns it. The mean loss rate is

$$P=\hbar\omega(W_e-W_a)=\frac{2\alpha\hbar\omega^2}{\sqrt x}\left[(N+1)\,\mathrm{acosh}\sqrt x-N\,\mathrm{asinh}\sqrt x\right].$$

For large $x$, $\mathrm{acosh}\sqrt x\simeq\ln(2\sqrt x)-1/4x$ and $\mathrm{asinh}\sqrt x\simeq\ln(2\sqrt x)+1/4x$. Since $2\ln(2\sqrt x)=\ln4x$,

$$P\simeq\frac{\alpha\hbar\omega^2}{\sqrt x}\left[\ln4x-\frac{2N+1}{2x}\right]\longrightarrow\alpha\hbar\omega^2\,\frac{\ln4x}{\sqrt x}.$$

The occupation drops out at leading order, because stimulated emission and absorption cancel. The loss first rises, once emission becomes possible, and then falls.

The fall has a simple origin. The density of final states grows as $\sqrt x$, but the average of $1/q^2$ over final directions is $\ln[(k+k')/(k-k')]/(2kk')$, which falls as $\ln(4x)/x$. The product falls as $\ln(4x)/\sqrt x$.

**Q:** So the loss falls, and runaway follows?

**A:** Not yet. Heating could fall faster than the loss, and then the electrons would still settle. We need the heating at the same energy, and that depends on how quickly collisions destroy directed momentum.

For one emission, the fraction of momentum lost along $\mathbf k$ is $qc/k$. Weighting it with $dq/q$ gives

$$\int\frac{dq}{q}\,\frac{qc}{k}=\int dq\left[\frac q{2k^2}+\frac{m\omega}{\hbar k^2q}\right]
=\frac{4kk'}{4k^2}+\frac1{2x}\,2\,\mathrm{acosh}\sqrt x .$$

Here I used $(k+k')^2-(k-k')^2=4kk'$ and $m\omega/\hbar k^2=1/2x$. For absorption, $\mathbf k'=\mathbf k+\mathbf q$, the cosine is $-q/2k+m\omega/\hbar kq$, and the fraction lost is minus $q/k$ times this cosine. The second term therefore changes sign. The momentum-loss rate is

$$\nu=\frac{\alpha\omega}{\sqrt x}\left\{(N+1)\left[\sqrt{1-\tfrac1x}+\frac{\mathrm{acosh}\sqrt x}{x}\right]+N\left[\sqrt{1+\tfrac1x}-\frac{\mathrm{asinh}\sqrt x}{x}\right]\right\}.$$

At high energy

$$\nu\to\frac{\alpha\omega(2N+1)}{\sqrt x}.$$

Emission and absorption subtract in energy loss but add in deflection, hence $2N+1$. The relaxation time $\tau=1/\nu$ grows as $\sqrt x$.

I compared $W_e$, $W_a$ and $\nu$ with direct integration of the golden rule over final directions at $x=2.5$, 10 and 50. The relative differences were below one part in a million.

**Q:** Then I would write the heating as force times drift velocity, $e^2F^2\tau/m$. Is that enough?

**A:** It has the right trend, but it misses a factor when $\tau$ depends on energy. Consider a nearly isotropic distribution $f=f_0(E)+f_1(E)\cos\theta$, with $\theta$ measured from the force. If $f_0$ changes little during $\tau$, the field term balances momentum relaxation:

$$eFv\,\frac{df_0}{dE}=-\frac{f_1}{\tau}\quad\Rightarrow\quad f_1=-eFv\tau\,\frac{df_0}{dE}.$$

Using this $\tau$ requires that the electron's energy change little while its direction is forgotten, which may take several collisions. By the high-energy formulas, the fraction of its energy lost to phonons during $\tau$ is $P\tau/E\simeq\ln4x/[(2N+1)x]$. This is small for $x\gg1$, but at $x=10$ and $N=0.33$ it is still about a fifth, so the heating found there is approximate.

The field changes an electron's energy at the rate $eFv\cos\theta$. The average of $\cos^2\theta$ over directions is $1/3$, so with density of states $g(E)\propto\sqrt E$ the upward flow of electrons through energy $E$ is

$$J_F=\frac13g\,eFv\,f_1=-gD\,\frac{df_0}{dE},\qquad D=\frac{e^2F^2v^2\tau}{3}.$$

Thus the field makes electrons diffuse in energy. Particle conservation, $\partial(gf_0)/\partial t=-\partial J_F/\partial E$, gives a total heating power $\int J_F\,dE$ after one integration by parts. A second one, for a distribution that vanishes at high energy, gives

$$\int J_F\,dE=\int f_0\,\frac{d(gD)}{dE}\,dE=\int gf_0\,H\,dE,\qquad H=\frac1g\frac{d(gD)}{dE}.$$

So $H$ is the mean heating per electron for a population that starts in a narrow shell at $E$, once its anisotropy has formed. It is not the work done on every electron found at $E$ in a broad distribution: that is $J_F/(gf_0)$, which vanishes where $f_0$ is flat. Only the totals over the whole distribution agree. With $v^2=2E/m$, $gD\propto E^{3/2}\tau$, and

$$H=\frac{2e^2F^2}{3m\sqrt E}\frac{d}{dE}\left(E^{3/2}\tau\right)=\frac{e^2F^2}{m}\left(\tau+\frac23E\frac{d\tau}{dE}\right).$$

For $\tau\propto\sqrt E$ we have $E\,d\tau/dE=\tau/2$, so $H=\tfrac43e^2F^2\tau/m$. The extra third arises because electrons moving along the force gain energy and then relax more slowly, while those moving against it lose energy and relax faster.

**Q:** Can the two rates be put on one scale?

**A:** Yes. Define

$$F_0=\frac{\alpha\omega\sqrt{2m\hbar\omega}}e=\frac{\kappa em\omega}{4\pi\varepsilon_0\hbar},\qquad\varphi=\frac F{F_0}.$$

Then $e^2F^2/m=2\hbar\omega(\alpha\omega)^2\varphi^2$, and with $\tau=\sqrt x/[\alpha\omega(2N+1)]$

$$H\simeq\frac{8\varphi^2}{3(2N+1)}\,\alpha\hbar\omega^2\sqrt x .$$

Heating rises while loss falls. Setting $H=P$ gives the crossover

$$x_c=\frac{3(2N+1)}{8\varphi^2}\ln4x_c .$$

At weak field this equation has two roots. The lower one lies below one phonon energy, where the high-energy formulas do not hold, so we take the upper one. Near it, the ratio $H/P\propto x/\ln4x$ grows with energy. In this approximation, an electron population slightly below $x_c$ cools on average, and one slightly above it gains on average. The crossover is an unstable balance, unlike the low-energy balance in which a cold population sits.

The expansion also needs a small anisotropy. A simple measure of it is $eF\tau/m$ divided by $v$, which is $\varphi/(2N+1)$ at high energy. For electrons started in a narrow shell, the mean drift velocity $H/eF$ is $4/3$ of $eF\tau/m$ in this approximation. Because the ratio does not depend on energy, the approximation does not deteriorate as the electron accelerates, but it is poor from the start in a strong field.

**Q:** Please put in numbers for a material I know.

**A:** Take rough values for the central valley of GaAs at 300 K: $m=0.067\,m_e$, $\hbar\omega=36$ meV, $\varepsilon_\infty=10.9$ and $\varepsilon_s=12.9$. They give $N=0.331$, $2N+1=1.661$, $\alpha=0.072$ and $F_0=6.48$ kV/cm. The power unit $\alpha\hbar\omega^2$ is 141 meV/ps. The full loss formula peaks at 139 meV, with a loss of 180 meV/ps.

At 2 kV/cm, $\varphi=2/6.48=0.309$, so

$$x_c=\frac{3(1.661)}{8(0.309)^2}\ln4x_c\simeq6.5\ln4x_c .$$

The upper root is $x_c\simeq32$, or 1.14 eV. The full expressions for $\nu$ and $P$ give 1.17 eV. On either side of it, at the same field:

| Energy (eV) | Loss (meV/ps) | Heating (meV/ps) |
|---|---|---|
| 0.36 | 161 | 65 |
| 1.44 | 113 | 134 |

A fourfold increase in energy lowers the loss by 30% and doubles the heating. The crossover moves quickly with field: it is 6.2 eV at 1 kV/cm and 0.40 eV at 3 kV/cm. Energies of an electronvolt or more belong to the ideal parabola, not to GaAs.

**Q:** Your heating law rests on a diffusion argument. Did you try it without one?

**A:** I followed an ensemble by Monte Carlo, with free acceleration between collisions and the full phonon rates and angles. It started as an isotropic shell at 3.60 eV in 2 kV/cm. Once the anisotropy had formed, the work done by the field was 0.93 of the prediction with the factor $4/3$. Relative to the simpler $e^2F^2\tau/m$, the same work would be $0.93\times4/3=1.24$. The factor is therefore needed, with a remaining discrepancy of 7% relative to the prediction. Higher anisotropy may account for part of that, since $[\varphi/(2N+1)]^2=0.19^2$ is about 4%, but I have not separated it from sampling noise and other corrections. Since $H/P\propto x/\ln4x$, heating 7% lower would raise the 2 kV/cm crossover by about 9%, to roughly 1.3 eV. Even that is somewhat low: near the crossover a shell spreads by about 0.5 eV within a few $\tau$, and its mean energy turns from falling to rising only at about 1.4 eV.

The crossover also appears in the direction of the energy change. The shell started at 3.60 eV had a mean energy of 4.62 eV after 11.5 ps. Another, started at 0.43 eV in the same field, fell to 0.23 eV after 2.0 ps.

**Q:** If I start cold at 2 kV/cm, am I safe below that 1.14 eV hill?

**A:** For a while. The crossover concerns mean rates, but individual electrons diffuse over it. To see whether they can settle for ever, look for a stationary $f_0$ at high energy. Electrons are neither supplied nor removed, so the net flow through every energy must vanish:

$$-gD\frac{df_0}{dE}-gPf_0=0\quad\Rightarrow\quad f_0(E)=f_0(E_1)\exp\left[-\int_{E_1}^{E}\frac PD\,dE'\right].$$

From $H=(1/g)d(gD)/dE$ and $gD\propto E^2$ we have $D=HE/2$, that is

$$D=\frac{4\varphi^2}{3(2N+1)}\,\alpha\hbar^2\omega^3x^{3/2}.$$

With $dE=\hbar\omega\,dx$, the whole exponent from $x_1$ to infinity is

$$\frac{3(2N+1)}{4\varphi^2}\int_{x_1}^{\infty}\frac{\ln4x}{x^2}dx=\frac{3(2N+1)}{4\varphi^2}\,\frac{\ln4x_1+1}{x_1}.$$

It is finite. Hence $f_0$ levels off at a nonzero constant, while the number of states keeps growing as $\sqrt E$. The total number of electrons would be infinite, so no normalizable steady state exists. Within this diffusion description, that holds for any small nonzero field.

I omitted the diffusion caused by the randomness of phonon events, with coefficient $\tfrac12(\hbar\omega)^2(W_e+W_a)$. Relative to $D$ it falls as $\ln(4x)/x^2$, so it does not change the conclusion.

At 2 kV/cm the exponent above 0.72 eV is 3.5. The distribution function therefore falls by a further factor $e^{3.5}\simeq33$ and then stops falling. As $\varphi\to0$ at fixed $x_1$, the phonon diffusion can no longer be omitted: it exceeds $D$ up to $x$ of order $1/\varphi$, apart from a logarithm. In that range $P$ divided by the phonon coefficient is about $2/[(2N+1)\hbar\omega]$, independent of energy, so $f_0$ falls exponentially over a range that widens as $1/\varphi$. The diffusion description gives this slope only approximately, because a phonon step is not small on the scale of the fall. Detailed balance with the phonons makes the weak-field slope $1/k_BT$, about 16% steeper for the values used here. The total exponent therefore grows roughly as $1/\varphi$, and escape becomes extremely slow. At $\varphi=0$ this field-driven escape is absent, and a thermal distribution stays thermal. Phonons of a single energy would not create one from an arbitrary start, however, because they change an electron's energy only in steps of $\hbar\omega$.

**Q:** Then what is the runaway field?

**A:** In this model it is the range of fields in which the bulk of the electrons escapes within the time of interest. It depends on that time. Here are Monte Carlo ensembles started from a 300 K thermal distribution. Sampling noise and the finite time step leave the mean energies uncertain by up to about 10%:

| Field (kV/cm) | Mean at 5 ps (eV) | Mean at 10 ps (eV) | Above 0.29 eV at 10 ps |
|---|---|---|---|
| 0 | 0.039 | 0.040 | 0% |
| 2 | 0.055 | 0.057 | 1% |
| 3 | 0.11 | 0.18 | 12% |
| 4 | 0.30 | 0.94 | 43% |
| 6 | 1.9 | 7.7 | 91% |

The zero-field ensemble stays near $\tfrac32k_BT=0.039$ eV, as it should. At 2 kV/cm the mean is nearly settled over this interval. At 3 kV/cm it is still rising, and at 6 kV/cm it quadruples between the two times. There is no sharp step. At 4 kV/cm the mean is large although more than half of the electrons are still below 0.29 eV: a mean energy alone hides how unevenly the energy is shared between many cold electrons and a long hot tail.

**Q:** Would any optical phonon do this if I pushed hard enough?

**A:** Change one thing: let $|M_q|^2$ be independent of $q$. The emission rate then follows the final density of states, $\propto\sqrt{x-1}$, and absorption follows $\sqrt{x+1}$. At high energy the net loss rises as $\sqrt x$. All final directions are equally likely, so the momentum-loss rate equals the total rate and $\tau\propto1/\sqrt x$. Now $E\,d\tau/dE=-\tau/2$, and

$$H=\frac{e^2F^2}{m}\left(1-\frac13\right)\tau=\frac{2e^2F^2\tau}{3m}\propto\frac1{\sqrt x}.$$

Heating falls and loss rises, so their crossing is stable. I ran this case at 6 kV/cm with the same mass, phonon energy and temperature, and with the emission rate matched to the polar one at $x=3$. The mean energy was about 0.09 eV at both 5 ps and 10 ps. The polar ensemble in the same field had reached 7.7 eV.

More generally, let $\tau\propto E^r$ with $r>-3/2$, so that $H$ is positive, and let $P\propto E^{-s}$. Then $H/P\propto E^{r+s}$, and heating wins at high energy if $r+s>0$. A falling loss, $s>0$, is not sufficient: with $r=-1$ and $s=1/2$ the loss would still win. Polar scattering has $r=1/2$ and, apart from the logarithm, $s=1/2$.

**Q:** My GaAs sample does not produce 8 eV electrons. What stops them?

**A:** First, the side valleys. The L minimum lies roughly 0.29 eV above the central one. The leading formula brings the crossover down to that energy at 3.4 kV/cm, where the anisotropy parameter is already about 0.3, so this is an estimate. The measured velocity maximum of GaAs also lies at roughly 3 to 4 kV/cm. That similarity does not verify the model, because the real maximum involves transfer to heavy valleys, which the model omits.

With a rough intervalley deformation potential of $7\times10^8$ eV/cm, the transfer rate at 0.10 eV above the L minimum is 9 per ps, a waiting time of about 0.11 ps. The rate scales as the square of that potential and is uncertain by about a factor of two. At 3 kV/cm the heating near 0.36 eV is $(3/2)^2\times64.5\simeq145$ meV/ps. Even with no loss, an electron would gain some 16 meV on average while waiting. Transfer therefore intercepts the climb long before the energies of the ideal runaway are reached.

Second, the band is not parabolic. At the L energy a rough nonparabolic dispersion reduces the velocity to 0.79 of the parabolic value, which multiplies $D$ by $0.79^2\simeq0.62$ at fixed $\tau$. Acoustic scattering adds 0.43 per ps to a polar momentum-loss rate of 2.49 per ps, which multiplies $\tau$ by 0.85. If both factors simply multiplied the heating and left the loss unchanged, the field that puts the crossover at the L energy would rise by $1/\sqrt{0.62\times0.85}\simeq1.4$, to between 4 and 5 kV/cm. That shortcut hides the main effect, because nonparabolicity also raises the polar loss and shortens $\tau$. With the nonparabolic rates and the acoustic term put into $H$ and $P$, the balance at the L energy needs about 5 kV/cm with the Bloch overlap factor and about 6 kV/cm without it. Above the L energy the field needed for balance then rises with energy, so the unstable crossover there is gone. Acoustic scattering alone already bounds the runaway of the parabolic band. Its rate grows as $\sqrt E$ and overtakes the polar momentum-loss rate near 2 eV, so $r\to-1/2$ and $r+s\to0$, and the logarithm in $P$ lets the loss win. With these parameters the heating nowhere exceeds the loss at high energy below about 2.8 kV/cm, so the 1.14 eV crossover at 2 kV/cm belongs to the purely polar model.

The other effects estimated here are smaller. At $10^{15}$ cm$^{-3}$ the electron density is 0.2% of the effective density of states, so degeneracy is negligible. The smallest phonon wave vector at the L energy, times the Debye length, is 6, so screening is weak. Collisional broadening is about 5 meV against a 36 meV phonon. A much denser electron gas would call for screening and for energy exchange between electrons. The numerical output lists these estimates with the rates and ensemble energies.

## Calculated quantities

```
mass 0.067 m_e; LO phonon 36 meV; T 300 K
eps_inf 10.9; eps_static 12.9; L valley 0.29 eV
phonon occupation N = 0.331; 2N+1 = 1.661
coupling alpha = 0.0716; alpha*omega = 3.915 1/ps
field scale F0 = 6.48 kV/cm
loss unit alpha*hbar*omega^2 = 140.9 meV/ps
loss maximum at x = 3.85, E = 139 meV
maximum loss = 179.7 meV/ps
Full-rate loss and shell heating at 2 kV/cm:
 E 0.36 eV: loss 160.6, heating 64.5 meV/ps
 E 0.72 eV: loss 136.8, heating 93.2 meV/ps
 E 1.44 eV: loss 112.6, heating 133.6 meV/ps
 E 2.88 eV: loss 90.7, heating 190.5 meV/ps
Crossover energy (leading formula, full rates), phi/(2N+1):
 F 1 kV/cm: 6.15 eV, 6.19 eV, 0.093
 F 2 kV/cm: 1.14 eV, 1.17 eV, 0.186
 F 3 kV/cm: 0.40 eV, 0.41 eV, 0.279
field with crossover at L valley: 3.36 kV/cm (leading)
same from full rates: 3.41 kV/cm
Monte Carlo/predicted heating at 2 kV/cm: 0.927
shell started at 3.60 eV: mean 4.62 eV after 11.5 ps, 2 kV/cm
shell started at 0.432 eV: mean 0.226 eV after 2.0 ps, 2 kV/cm
tail exponent above 0.72 eV, 2 kV/cm: 3.52 (leading), 3.60 (full rates)
Thermal start: mean energy at 5 and 10 ps; share above 0.29 eV at 10 ps
 F 0 kV/cm: 0.0391 eV, 0.0395 eV, 0.00 %
 F 2 kV/cm: 0.0547 eV, 0.0568 eV, 1.14 %
 F 3 kV/cm: 0.1074 eV, 0.1766 eV, 11.54 %
 F 4 kV/cm: 0.3046 eV, 0.9370 eV, 42.56 %
 F 6 kV/cm: 1.8593 eV, 7.6717 eV, 91.29 %
q-independent coupling, 6 kV/cm: 0.0895 eV, 0.0890 eV
Neglected effects (rough GaAs parameters):
 nonparabolic/parabolic velocity at L energy: 0.79
 acoustic rate 0.43, polar momentum rate 2.49 1/ps at L energy
 intervalley rate 0.10 eV above L minimum: 9.0 1/ps
 degeneracy n/Nc at 1e15 1/cm3: 0.0023
 screening: smallest q times Debye length = 6.2
 collision broadening at L energy: 5.2 meV
 polaron mass increase alpha/6: 1.2 %
 3 kV/cm over rough 400 kV/cm breakdown field: 0.0075
```
